**Lecturer.** Here is the problem. Arsenic ions of mass $M_1$ = 74.92 amu and energy $E$ = 100 keV start inside silicon, with atoms of mass $M_2$ = 28.09 amu. The model makes these assumptions:

- The silicon atoms are randomly placed, at rest and unbound, with number density $N$, and they fill all space.
- Collisions are elastic and independent, and electronic stopping is zero.
- The cross section is $d\sigma = C E^{-m}T^{-1-m}\,dT$ for energy transfers $0<T\le\gamma E$, with $\gamma = 4M_1M_2/(M_1+M_2)^2$ and an assumed exponent $m=1/2$.
- The nuclear stopping force $F=NS_n$ has the assumed value 1.3 keV/nm.

The path length $R$ is the mean total distance travelled. The projected range $R_p$ is the mean final displacement along the initial direction.

(a) Derive the equation for $R_p(E)$. (b) Find $R/R_p$ for small $\mu=M_2/M_1$. (c) Compute $R$ and $R_p$. (d) Which energy gives $R_p$ = 50 nm?

**Student.** For (a), why not follow the ion to its end and add up the steps?

**Lecturer.** Because the first step is enough. Let the ion advance by $\delta x$. It either collides, with probability $N\delta x\,d\sigma$ for each transfer, or it doesn't. I keep an electronic stopping cross section $S_e$ for now, as a continuous loss without deflection:

$$R_p(E)=\delta x+N\delta x\int d\sigma\,\cos\psi\,R_p(E-T)+\Big(1-N\delta x\int d\sigma\Big)R_p(E-NS_e\,\delta x).$$

**Student.** After a deflection by $\psi$ the ion heads somewhere else. Why is a single cosine enough?

**Lecturer.** In a random medium, the mean remaining displacement points along the new direction, by symmetry. Its length is $R_p(E-T)$, and its component along the old direction is $\cos\psi\,R_p(E-T)$. Expand to first order in $\delta x$ and divide by it:

$$1=NS_e\frac{dR_p}{dE}+N\int d\sigma\,\big[R_p(E)-\cos\psi\,R_p(E-T)\big].$$

That is the LSS first-moment equation. Replacing $\cos\psi$ by 1 gives the equation for $R$.

**Student.** But $\int d\sigma$ diverges at small $T$ for your power law. Your "no collision" probability makes no sense.

**Lecturer.** Cut the integral off at a small $T_{\min}$, derive the equation, and then let $T_{\min}\to0$. The bracket vanishes in proportion to $T$, so the integral converges for $0<m<1$.

**Student.** Fine. What is $\cos\psi$?

**Lecturer.** The struck atom takes momentum $\sqrt{2M_2T}$. The momentum triangle gives

$$2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\cos\psi .$$

With $x=T/E$,

$$\cos\psi=\frac{1-(1+\mu)x/2}{\sqrt{1-x}} .$$

Since $(1+\mu)^2/4=\mu/\gamma$, setting $x=\gamma s$ with $0<s\le1$ leads to

$$\sin^2\psi=\frac{\mu\gamma\,s(1-s)}{1-\gamma s}.$$

**Student.** That vanishes at $s=1$. Shouldn't the hardest hit bend the path most?

**Lecturer.** The hardest hit is head-on. For $\mu<1$ the heavier ion continues straight ahead, with less energy.

Now set $S_e=0$ and try $R_p=AE^{2m}$ and $R=BE^{2m}$, both zero at $E=0$. All powers of $E$ cancel:

$$\frac1{NCA}=J_p=\int_0^\gamma\frac{1-(1-x)^{2m}\cos\psi}{x^{1+m}}\,dx,\qquad
\frac1{NCB}=J_R=\int_0^\gamma\frac{1-(1-x)^{2m}}{x^{1+m}}\,dx .$$

So $R/R_p=B/A=J_p/J_R$, and

$$\frac{R}{R_p}-1=\frac{\int_0^1 s^{-1-m}(1-\gamma s)^{2m}(1-\cos\psi)\,ds}{\int_0^1 s^{-1-m}\,[1-(1-\gamma s)^{2m}]\,ds}.$$

For small $\mu$, $\gamma\to4\mu$. To leading order $1-\cos\psi\to\tfrac12\sin^2\psi\to2\mu^2s(1-s)$, while the lower bracket tends to $8m\mu s$. Hence

$$\frac{R}{R_p}-1\to\frac{\mu}{4m}\,\frac{\int_0^1s^{-m}(1-s)\,ds}{\int_0^1s^{-m}\,ds}
=\frac{\mu}{4m}\Big(1-\frac{1-m}{2-m}\Big),$$

$$\boxed{\frac{R}{R_p}\simeq1+\frac{\mu}{4m(2-m)}}\qquad\text{and at } m=\tfrac12:\quad \frac{R}{R_p}\simeq1+\frac{M_2}{3M_1}.$$

**Student.** Here $\mu$ = 28.09 amu / 74.92 amu = 0.375. You call that small?

**Lecturer.** Let's not argue about it. At $m=1/2$ we can do the integral without expanding. Put $x=\sin^2\theta$. For $\mu<1$ the upper limit $\theta_0$ has $\cos\theta_0=(1-\mu)/(1+\mu)$, so $\tan(\theta_0/2)=\sqrt\mu$. Then

$$J_p=\int_0^{\theta_0}\Big[2-\frac{2}{1+\cos\theta}+(1+\mu)\cos^2\theta\Big]d\theta
=2\theta_0-2\sqrt\mu+\frac{1+\mu}{2}\big(\theta_0+\sin\theta_0\cos\theta_0\big),$$

and $J_R=2\sqrt\gamma=4\sqrt\mu/(1+\mu)$. Dividing,

$$\frac{R}{R_p}=\frac14\left[(1+\mu)(5+\mu)\frac{\arctan\sqrt\mu}{\sqrt\mu}-1-3\mu\right].$$

For our masses this is 1.1266, and the small-$\mu$ form gives 1.1250.

**Student.** Suspiciously close. Luck?

**Lecturer.** Algebra. Expand the product as $(5+6\mu+\mu^2)(1-\mu/3+\mu^2/5-\dots)$. Its $\mu^2$ coefficient is $1-2+1=0$, so the first correction to $1+\mu/3$ is of order $\mu^3$.

**Student.** Then (c). How does $F$ give me $R$?

**Lecturer.** At $m=1/2$ the stopping cross section is

$$S_n=\int T\,d\sigma=CE^{-1/2}\int_0^{\gamma E}T^{-1/2}\,dT=2C\sqrt\gamma,$$

independent of energy. Since $J_R=2\sqrt\gamma$, we get $B=1/(NS_n)=1/F$, and therefore

$R=E/F$ = 100 keV / (1.3 keV/nm) = 76.9 nm.

The projected range is

$R_p$ = 76.9 nm / 1.127 = 68.3 nm.

The small-$\mu$ ratio would give 68.4 nm.

**Student.** For (d) I'd multiply the force by the depth: 1.3 keV/nm × 50 nm = 65.0 keV.

**Lecturer.** That energy gives a *path* of 50 nm. Its projected range is 44.4 nm. Both lengths are proportional to $E$ here, so the ratio multiplies your energy:

$E=F\,R_p\,(R/R_p)$ = 1.3 keV/nm × 50 nm × 1.127 = 73.2 keV.

**Student.** And if I don't accept $m=1/2$?

**Lecturer.** Then the ratio changes. For $m=1/3$ the boxed formula becomes $1+9\mu/20$, which is 1.17 for these masses. The stopping force then varies as $E^{1/3}$, so $R=E/F$ no longer holds, and (c) and (d) must be redone with $R\propto E^{2/3}$.

**Answers for the model.** (a) The first-moment equation above. (b) $R/R_p\simeq1+\mu/[4m(2-m)]$. (c) $R$ = 76.9 nm and $R_p$ = 68.3 nm. (d) $E$ = 73.2 keV.